## The Bloch identity and Gaussian averages of exponentials

### Premises and conventions

A crystal of finitely many atoms has the harmonic Hamiltonian

$$H=\sum_{i\alpha}\frac{p_{i\alpha}^2}{2M_i}+\frac12\sum_{i\alpha,j\beta}\Phi_{i\alpha,j\beta}\,u_{i\alpha}u_{j\beta},$$

where $u_{i\alpha}$ is the displacement of atom $i$ along the Cartesian direction $\alpha$ and $p_{i\alpha}$ its momentum. The real symmetric matrix $\Phi$ is positive definite; the crystal is anchored, so that a rigid translation costs energy. No spatial symmetry is assumed.

The matrix $D_{i\alpha,j\beta}=\Phi_{i\alpha,j\beta}/\sqrt{M_iM_j}$ is then also real, symmetric and positive definite. It has real orthonormal eigenvectors $e_s$ with eigenvalues $\omega_s^2$, $\omega_s>0$. The normal coordinates and momenta

$$\xi_s=\sum_{i\alpha}\sqrt{M_i}\,e_{i\alpha,s}u_{i\alpha},\qquad \pi_s=\sum_{i\alpha}\frac{e_{i\alpha,s}}{\sqrt{M_i}}\,p_{i\alpha}$$

obey $[\xi_s,\pi_{s'}]=i\hbar\delta_{ss'}$ and give $H=\frac12\sum_s(\pi_s^2+\omega_s^2\xi_s^2)$. With

$$\xi_s=\sqrt{\frac{\hbar}{2\omega_s}}\,(a_s+a_s^\dagger),\qquad \pi_s=-i\sqrt{\frac{\hbar\omega_s}{2}}\,(a_s-a_s^\dagger),\qquad [a_s,a_{s'}^\dagger]=\delta_{ss'},$$

this becomes $H=\sum_s\hbar\omega_s(a_s^\dagger a_s+\frac12)$, and inverting the orthogonal transformation gives

$$u_{i\alpha}=\sum_s\sqrt{\frac{\hbar}{2M_i\omega_s}}\;e_{i\alpha,s}\,(a_s+a_s^\dagger).\tag{1}$$

Averages are canonical, $\langle O\rangle=\mathrm{Tr}(e^{-H/k_BT}O)/\mathrm{Tr}\,e^{-H/k_BT}$, with the trace taken over the number states. Let

$$q_s=e^{-\hbar\omega_s/k_BT},\qquad \bar n_s=\frac{q_s}{1-q_s}=\frac{1}{e^{\hbar\omega_s/k_BT}-1}.$$

The operators to be exponentiated are linear, without a constant term, and may have complex coefficients:

$$A=\sum_s(x_sa_s+y_sa_s^\dagger),\qquad B=\sum_s(z_sa_s+w_sa_s^\dagger).$$

Their exponentials are defined by the power series acting on number states. These series converge. If $\psi$ contains at most $N$ quanta, then $\|A\psi\|\le r\sqrt{N+1}\,\|\psi\|$ with $r=\sum_s(|x_s|+|y_s|)$. The $m$-th term acting on a state of $N$ quanta is therefore bounded by $r^m\sqrt{(N+m)!/N!}/m!$, which is summable. If $r$ is enlarged to serve for $B$ too, the double series of $e^Ae^B$ is bounded in the same way with $2r$ in place of $r$.

### Step 1: combining two exponentials

Let $X$ and $Y$ be linear operators of the above kind. Their commutator $C=[X,Y]$ is a number. Induction on $m$ gives $X^mY=YX^m+mCX^{m-1}$, and hence, on multiplying by $\lambda^m/m!$ and summing,

$$e^{\lambda X}Y=(Y+\lambda C)\,e^{\lambda X}.$$

Define $G(\lambda)=e^{\lambda X}e^{\lambda Y}e^{-\lambda^2C/2}$. Differentiation gives

$$\frac{dG}{d\lambda}=(X+Y+\lambda C-\lambda C)\,G=(X+Y)\,G,\qquad G(0)=1.$$

Writing $G=\sum_mG_m\lambda^m$, one finds $(m+1)G_{m+1}=(X+Y)G_m$ and $G_0=1$, so $G_m=(X+Y)^m/m!$. At $\lambda=1$ the convergent series give

$$e^Xe^Y=e^{X+Y}\,e^{[X,Y]/2}.\tag{2}$$

### Step 2: the thermal average for one mode

Drop the index $s$ and take $A=xa+ya^\dagger$. Apply (2) with $X=ya^\dagger$ and $Y=xa$. Since $[X,Y]=-xy$,

$$e^{A}=e^{xy/2}\,e^{ya^\dagger}e^{xa}.$$

For a number state, $a^k|n\rangle=\sqrt{n!/(n-k)!}\;|n-k\rangle$ when $k\le n$, and $a^k|n\rangle=0$ when $k>n$. Only equal powers of $a^\dagger$ and $a$ contribute to a diagonal element, so

$$\langle n|e^{ya^\dagger}e^{xa}|n\rangle=\sum_{k=0}^{n}\frac{(xy)^k}{(k!)^2}\frac{n!}{(n-k)!}=\sum_{k=0}^{n}\frac{(xy)^k}{k!}\binom nk.$$

The normalised weight of $|n\rangle$ is $(1-q)q^n$. With $\sum_{n\ge k}\binom nk q^n=q^k/(1-q)^{k+1}$, interchanging the sums gives

$$\langle e^{ya^\dagger}e^{xa}\rangle=\sum_{k=0}^\infty\frac{(xy)^k}{k!}\left(\frac{q}{1-q}\right)^k=e^{xy\bar n}.$$

The interchange is allowed because the same sum with $|xy|$ in place of $xy$ is finite, namely $e^{|xy|\bar n}$. Therefore

$$\langle e^A\rangle=e^{xy(\bar n+1/2)}.\tag{3}$$

The terms $a^2$ and $(a^\dagger)^2$ have no diagonal elements, so

$$\langle A^2\rangle=xy\,\langle aa^\dagger+a^\dagger a\rangle=xy(2\bar n+1).$$

Comparison with (3) gives $\langle e^A\rangle=e^{\langle A^2\rangle/2}$ for one mode.

### Step 3: all modes

Write $A=\sum_sA_s$, with one term for each mode. Operators of different modes commute, so $e^A=\prod_se^{A_s}$. The thermal weight is also a product over modes. Hence

$$\langle e^A\rangle=\prod_s\langle e^{A_s}\rangle=\exp\Big(\frac12\sum_s\langle A_s^2\rangle\Big).$$

For $s\ne s'$, $\langle A_sA_{s'}\rangle=\langle A_s\rangle\langle A_{s'}\rangle=0$, because $a_s$ and $a_s^\dagger$ have no diagonal elements. The sum in the exponent is thus $\langle A^2\rangle$, and the **Bloch identity** follows:

$$\boxed{\langle e^A\rangle=e^{\langle A^2\rangle/2}}\tag{4}$$

### Step 4: the product of two exponentials

Equation (2) with $X=A$, $Y=B$, followed by (4) for the linear operator $A+B$, gives

$$\langle e^Ae^B\rangle=\exp\Big(\tfrac12\langle(A+B)^2\rangle+\tfrac12[A,B]\Big).$$

Expanding the square without changing the order of the factors,

$$\tfrac12\langle A^2+B^2+AB+BA\rangle+\tfrac12\langle AB-BA\rangle=\tfrac12\langle A^2\rangle+\tfrac12\langle B^2\rangle+\langle AB\rangle.$$

Thus

$$\boxed{\langle e^Ae^B\rangle=\exp\Big(\tfrac12\langle A^2\rangle+\tfrac12\langle B^2\rangle+\langle AB\rangle\Big)}\tag{5}$$

The order in $\langle AB\rangle$ is that of the exponentials on the left.

### Step 5: displacements

By (1), $A=i\mathbf Q\cdot\mathbf u_i$ is linear for every real wavevector $\mathbf Q$. Since $A^2=-(\mathbf Q\cdot\mathbf u_i)^2$, (4) becomes

$$\boxed{\langle e^{i\mathbf Q\cdot\mathbf u_i}\rangle=e^{-\langle(\mathbf Q\cdot\mathbf u_i)^2\rangle/2}}\tag{6}$$

The mean square follows from (1) and $\langle(a_s+a_s^\dagger)^2\rangle=2\bar n_s+1=\coth(\hbar\omega_s/2k_BT)$:

$$\langle(\mathbf Q\cdot\mathbf u_i)^2\rangle=\sum_s\frac{\hbar}{2M_i\omega_s}\Big(\sum_\alpha Q_\alpha e_{i\alpha,s}\Big)^2\coth\frac{\hbar\omega_s}{2k_BT}.\tag{7}$$

The derivation holds for every $T>0$. At $T=0$ the number state $n=0$ alone has weight, and the same steps hold with $\bar n_s=0$ and $\coth\to1$. Lattice symmetry was not used; it enters through the frequencies and eigenvectors in (7).

### Illustration: a model hexagonal contact metal

Consider a model contact metal with hexagonal axes $a$ and $c$. Each atom is assumed to vibrate independently in the potential

$$V=\tfrac12M\left[\omega_a^2(u_x^2+u_y^2)+\omega_c^2u_z^2\right],$$

with $x$ along $a$ and $z$ along $c$. The assumed parameters are $M$ = 60 amu, $\hbar\omega_a$ = 25 meV and $\hbar\omega_c$ = 18 meV. The eigenvectors lie along the Cartesian axes, so (7) gives

$$U_\nu\equiv\langle u_\nu^2\rangle=\frac{\hbar}{2M\omega_\nu}\coth\frac{\hbar\omega_\nu}{2k_BT},\qquad \nu=a,c.$$

For $\mathbf Q$ in the plane of $a$ and $c$, at an angle $\theta$ to $c$, the cross term vanishes because the two motions are independent and have zero mean. Equation (6) becomes

$$\langle e^{i\mathbf Q\cdot\mathbf u}\rangle=\exp\left[-\tfrac12Q^2\left(U_a\sin^2\theta+U_c\cos^2\theta\right)\right].$$

Take $T$ = 300 K and $Q$ = 10 Å⁻¹. The thermal occupations are $\bar n_a$ = 0.613 and $\bar n_c$ = 0.994. The table lists the root-mean-square displacement along $\mathbf Q$ and the average exponential, the latter also at zero temperature.

| Direction of $\mathbf Q$ | rms displacement at 300 K (Å) | $\langle e^{i\mathbf Q\cdot\mathbf u}\rangle$ at 300 K | $\langle e^{i\mathbf Q\cdot\mathbf u}\rangle$ at $T=0$ |
|---|---|---|---|
| along $a$ | 0.0557 | 0.856 | 0.933 |
| equally inclined to $a$ and $c$ | 0.0667 | 0.801 | 0.920 |
| along $c$ | 0.0760 | 0.749 | 0.908 |

The softer motion along $c$ has the larger mean square and hence the smaller average exponential. For the inclined direction $\sin^2\theta=\cos^2\theta=\frac12$, so the average is the geometric mean of the values along $a$ and $c$.